# Gibbs energy minimisation with element multipliers and condensed-phase detection

## 1. A supersaturated gas names too many phases

Consider a gas from which MoS₂ is to be deposited. One might equilibrate the gas alone and then ask which solids are supersaturated. For the wet feed described in Section 7, this procedure names three: MoS₂, MoO₂ and metallic Mo. The equilibrium deposit contains one, MoS₂. Once it forms, it lowers the chemical potential of molybdenum, and the supersaturation of the other two disappears.

The phases and the gas composition must therefore be found together. Element multipliers make this possible, because they give every candidate phase a price for its atoms. They also supply a computable bound on the error of an unfinished calculation.

## 2. The problem and its assumptions

Temperature $T$ and pressure $p$ are fixed. The gas is ideal, and each condensed phase is pure with fixed stoichiometry. An inert carrier of amount $n_0>0$ stays in the gas. The columns $a_i$ of $A$ give the atoms in reactive gas species $i$; the columns $c_c$ of $C$ do the same for condensed phase $c$. The element totals are $b$, and the amounts are $n_i$ and $m_c$.

All energies in the derivation are divided by $RT$. With $\beta=\ln(p/p^\circ)$, $p^\circ=1$ bar, $N=\sum_{i\ge0}n_i$ and $x_i=n_i/N$,

$$
G=\sum_{i\ge0}n_i(g_i+\beta+\ln x_i)+\sum_c m_cg_c,\qquad g_0=0 .
$$

This is to be minimised subject to $An+Cm=b$ and non-negative amounts. Differentiation of $G$ with respect to $n_k$ gives

$$
\mu_k=g_k+\beta+\ln x_k+\sum_i n_i\left(\frac{\delta_{ik}}{n_i}-\frac1N\right)
=g_k+\beta+\ln x_k,
$$

because the last sum is $1-1=0$.

Two further conditions are assumed; together they are sufficient for finite optimal multipliers to exist. The formula vectors of the listed species must span the element space, and some composition with every listed amount strictly positive must satisfy the balance. Section 4 proves this and gives an example in which the second condition fails and no finite optimal multipliers exist.

## 3. One identity for optimality and error

Choose any multipliers $\lambda$, one per element, and define

$$
\xi_i=e^{a_i\cdot\lambda-g_i-\beta},\quad S=\sum_{i\ge1}\xi_i<1,\quad \xi_0=1-S,\quad s_c=g_c-c_c\cdot\lambda .
$$

The $\xi_i$ are the mole fractions implied by $\lambda$, and $s_c$ is the slack of phase $c$. For a reactive gas, the definition of $\xi_i$ gives $\mu_i=a_i\cdot\lambda+\ln(x_i/\xi_i)$. For the carrier, $\mu_0=\beta+\ln\xi_0+\ln(x_0/\xi_0)$. For a condensed phase, $g_c=c_c\cdot\lambda+s_c$.

Insert these into $G=\sum n_i\mu_i+\sum m_cg_c$, and let $r=An+Cm-b$ be the balance error. Then

$$
G-D(\lambda)=N\sum_{i\ge0}x_i\ln\frac{x_i}{\xi_i}+\sum_cm_cs_c+\lambda\cdot r, \tag{1}
$$

$$
D(\lambda)=b\cdot\lambda+n_0[\beta+\ln(1-S)] .
$$

The first term on the right of (1) is non-negative. Since $\ln u\le u-1$,

$$
x\ln\frac{x}{\xi}=-2x\ln\sqrt{\frac{\xi}{x}}\ge2x-2\sqrt{x\xi}.
$$

Both sets of fractions sum to one, so summation gives

$$
\sum_i x_i\ln\frac{x_i}{\xi_i}\ge\sum_i(\sqrt{x_i}-\sqrt{\xi_i})^2 . \tag{2}
$$

If all $s_c\ge0$ and $r=0$, then $D(\lambda)\le G$ for every allowed composition. Equality holds when

$$
x_i=\xi_i,\qquad m_c\ge0,\quad s_c\ge0,\quad m_cs_c=0 . \tag{3}
$$

A balanced composition satisfying (3) is thus a global minimum. The relation $m_cs_c=0$ is the complementarity condition: a phase that is present has zero slack, and a phase with positive slack is absent.

**Uniqueness.** Apply (1) with the optimal multipliers to another minimiser. Its left side is zero, so its gas fractions are the same. The fixed carrier then fixes $N=n_0/x_0$ and every gas amount. The condensed amounts are also unique if the formula vectors of all zero-slack phases are linearly independent.

**Meaning of the multipliers.** The constraints enforce atom balance; the multipliers price it. Let $G^*(b)$ be the minimum, with optimal $\lambda$. The same $\lambda$ remains permissible for totals $b'$, so

$$
G^*(b')\ge G^*(b)+\lambda\cdot(b'-b).
$$

The plane on the right touches $G^*$ at $b$. Where $G^*$ is differentiable, its slope must therefore be $\lambda_j=\partial G^*/\partial b_j$.

## 4. A barrier that reaches the solution

The function $D$ is concave: $S$ is a sum of exponentials and hence convex, and $-\ln(1-S)$ is an increasing convex function of $S$. Using $\partial\xi_i/\partial\lambda_j=a_{ji}\xi_i$,

$$
\frac{\partial D}{\partial\lambda_j}
=b_j-\frac{n_0}{1-S}\sum_{i\ge1}a_{ji}\xi_i
=b_j-N(A\xi)_j,\qquad N=\frac{n_0}{1-S}.
$$

The gradient is the number of atoms that the gas fails to account for.

To keep the slacks positive, maximise

$$
F_\tau(\lambda)=D(\lambda)+\tau\sum_c\ln s_c,\qquad \tau>0 .
$$

Because $\partial\ln s_c/\partial\lambda_j=-c_{jc}/s_c$, stationarity reads

$$
b-NA\xi-Cm=0,\qquad m_c=\tau/s_c . \tag{4}
$$

The barrier produces positive condensed amounts and an exact atom balance. In (1), the first and third terms vanish. For $M$ listed condensed phases,

$$
G-D=\sum_c\frac{\tau}{s_c}s_c=M\tau . \tag{5}
$$

**Existence.** Let $(\hat n,\hat m)$ be a strictly positive balanced composition, with total gas $\hat N$, fractions $\hat x_i$ and Gibbs energy $\hat G$. Solving (1) for $D$ gives

$$
F_\tau=\hat G-\hat N\sum_i\hat x_i\ln\frac{\hat x_i}{\xi_i}
-\sum_c(\hat m_cs_c-\tau\ln s_c).
$$

This falls to $-\infty$ if any $\xi_i\to0$, or if any $s_c$ tends to zero or infinity. Large negative values of all $\lambda_j$ provide a permissible starting point, since every reactive species contains atoms. The search is thereby confined to bounded $\ln\xi_i$ and $s_c$, hence to bounded $\lambda$ by the spanning condition, and a maximum exists.

For $0<\tau\le1$ the value of $F_\tau$ at a fixed starting point is bounded below. The lower bounds on $\xi_i$ and upper bounds on $s_c$ can therefore be chosen independently of $\tau$. Atom balance bounds the $m_c$. As $\tau\to0$, a subsequence has a limit, and $m_cs_c=\tau\to0$ there. Multipliers satisfying (3) thus exist. Every minimiser must satisfy (3), since its left side in (1) vanishes.

**A case without finite multipliers.** Take MoO₃ vapour with dry H₂ and H₂S, and forbid condensed phases. Each gaseous Mo species in the list below has at least three O atoms per Mo, while the feed has exactly three. No oxygen remains for H₂O, so a strictly positive composition is impossible.

Now change $\lambda_O$ by $-t$ and $\lambda_{\rm Mo}$ by $+3t$. The term $b\cdot\lambda$ is unchanged, as are the fractions of MoO₃ and Mo₃O₉. Species with surplus oxygen become rarer, $S$ falls, and $D$ rises. This holds from any starting $\lambda$, so $D$ has no finite maximiser.

One added H₂O cures the defect. The surplus-oxygen coefficients of O₂, H₂O, SO₂, SO₃ and H₂MoO₄ are $2,1,2,3,1$, with sum 9. All gas species can then have a common amount of at most $1/9=0.111$ mol per mol Mo, as the numerical output also gives.

## 5. Newton steps and phase selection

Differentiate $NA\xi$. Since $\partial N/\partial\lambda_k=N(A\xi)_k/(1-S)$, the product rule gives

$$
H=NA\,\mathrm{diag}(\xi)A^T+\frac{N}{1-S}(A\xi)(A\xi)^T .
$$

Also $\partial(\tau/s_c)/\partial\lambda_k=\tau c_{kc}/s_c^2$. Linearising (4) therefore gives

$$
\left[H+\tau C\,\mathrm{diag}(s_c^{-2})C^T\right]d\lambda
=b-NA\xi-C(\tau/s).
$$

The algorithm is as follows.

1. Start with equal, sufficiently negative $\lambda_j$ and $\tau=1$.
2. Solve the Newton equation. Add to its matrix a small multiple of the identity, proportional to the gradient norm, to control flat directions. Limit the step and halve it until $F_\tau$ increases sufficiently.
3. Reduce $\tau$ by factors of ten to $10^{-6}$, starting each stage from the previous $\lambda$.
4. Take as active the phases with $\tau/s_c>s_c$. With active matrix $C_a$, iterate
$$
H\,d\lambda+C_am_a=b-NA\xi,\qquad
C_a^Td\lambda=g_a-C_a^T\lambda .
$$
5. Drop an active phase if its amount is negative; add an absent phase if its slack is negative. Repeat until (3) holds.

The first equation in step 4 linearises atom balance, and the second restores zero slack. No termination proof is offered for the drop-and-add rule. Its result is accepted because (3) is satisfied, not because the rule stopped.

A new candidate can be tested from an equilibrium computed with all other phases allowed. If $s_c\ge0$, the old solution still satisfies (3). Suppose instead that $s_c<0$ and the gas formula vectors span the elements. If the new minimum left the candidate absent, its gas would be unchanged by uniqueness. The gas would then fix the same $\lambda$, contradicting $s_c\ge0$. Hence the candidate must appear. This argument adds one phase; it does not license adding every phase supersaturated in a gas-only state.

## 6. Error bounds and rounding

Apply (1) to a balanced barrier solution, using the exact multipliers. Equation (5) bounds its excess energy by $M\tau$. With optimal fractions $x_i^*$ and slacks $s_c^*$, (2) gives

$$
\sum_i(\sqrt{x_i}-\sqrt{x_i^*})^2\le\frac{M\tau}{N},
\qquad m_c\le\frac{M\tau}{s_c^*}\quad(s_c^*>0). \tag{6}
$$

The second bound deteriorates near a phase boundary, where $s_c^*\to0$. At the boundary itself $m_c=s_c=0$, and complementarity no longer distinguishes a present phase from an absent one.

Rounding imposes another limit. Here $s_c$ is a difference between numbers of order 10 to 100, with double-precision error near $10^{-14}$. When $\tau=10^{-6}$ and $m_c\approx1$, the slack is about $10^{-6}$. The amount $\tau/s_c$ can then carry a relative error of order $10^{-9}$ to $10^{-8}$. Step 4 avoids this division by treating $m_a$ as an unknown.

An independent energy bound uses no multipliers. For another balanced composition $y$, including its condensed amounts, the argument leading to (1) gives $G(y)\ge\nabla G(n,m)\cdot y$. Moreover $G(n,m)=\nabla G(n,m)\cdot(n,m)$. Therefore

$$
G(n,m)-G^*\le\max_y\nabla G(n,m)\cdot[(n,m)-y],
$$

which is a linear program.

## 7. Deposition from MoO₃, H₂S and H₂

The example has $T=1000$ K, $p=100$ Torr and 1000 mol Ar per mol Mo. Amounts below are per mole of Mo. The formation energies are rough, rounded values in kJ/mol:

- gas: H₂, O₂, S₂ 0; H₂O −190; H₂S −40; SO₂ −290; SO₃ −295; MoO₃ −300; H₂MoO₄ −640; Mo₃O₉ −1400
- condensed: MoS₂ −215; MoO₂ −410; MoO₃ −490; Mo 0; S 5

Each feed contains one MoO₃.

| Feed | H₂, H₂S, O₂ | Condensed amounts |
|---|---|---|
| A | 5, 1, 0 | MoS₂ 0.498, MoO₂ 0.502 |
| B | 5, 5, 0 | MoS₂ 1.000 |
| C | 100, 1, 0 | MoS₂ 0.485, Mo 0.515 |
| D | 5, 5, 20 | none |

**Feed A.** The multipliers for O, S and Mo are −195.78, −98.28 and −18.44 kJ/mol. The price of MoO₂ is $-18.44-2(195.78)=-410.00$, and that of MoS₂ is $-18.44-2(98.28)=-215.00$. Both equal the phase energies, so both slacks vanish. Metallic Mo has slack $0-(-18.44)=18.44$ kJ/mol and is absent.

**Feed B.** MoO₂ has slack 102.84 kJ/mol, or $102.84/8.3145=12.37$ in units of $RT$. At $\tau=0.01$ mol the computed gap is 0.050 $RT$ mol, equal to $5\tau$ as (5) requires. Bound (6) limits the spurious MoO₂ at that stage to $0.050/12.37=0.004$ mol.

**An omitted phase.** The table holds for the listed phases only. The known sulfide Mo₂S₃ is not among them, but the multipliers show when it would matter. In feed C its atoms are priced at $2(0)-3(107.50)=-322.5$ kJ/mol, and in feed A at $-2(18.44)-3(98.28)=-331.7$ kJ/mol. With a formation energy below the price, it would appear and change the deposit. The change can be complete: at −323 kJ/mol, only 0.5 kJ/mol below the price, feed C gives Mo₂S₃ 0.324 and Mo 0.352 with no MoS₂. Mo₂S₃ is reported as a stable phase of the Mo–S system above roughly 900–950 K, so row C is a result for the listed phases and probably not the real deposit at 1000 K.

**Feed D.** The oxygen leak leaves all Mo in the gas. Solid MoO₃ has a slack of just 4.64 kJ/mol, however. Lowering its formation energy by 10 kJ/mol would make this slack negative and the solid would appear. The absence of a deposit is therefore not secure against an error of that size.

**The gas-only trap.** Add one H₂O to feed B. In the gas-only equilibrium, the slacks of MoS₂, MoO₂ and Mo are −249.56, −119.90 and −118.67 kJ/mol. The full equilibrium contains MoS₂ alone.

Several comparisons test the method. For A–D and the wet feed, the linear program bounds the possible decrease of $G$ by $8\times10^{-13}$ $RT$ mol, within the solver's numerical tolerance. For A and C, a direct search over reaction extents, restricted to H₂, H₂O, H₂S, MoS₂, MoO₂ and Mo, agrees with the multiplier method on the same list to $1.5\times10^{-8}$ mol. Changing each element total in A by $\pm10^{-3}$ mol reproduces the multipliers to $2.5\times10^{-7}RT$.

## 8. The oxide boundary

When MoO₂ and MoS₂ both have zero slack, subtract their two conditions:

$$
g_{\rm MoS_2}-g_{\rm MoO_2}=2(\lambda_S-\lambda_O).
$$

The gas conditions for H₂S and H₂O give

$$
\lambda_S-\lambda_O=g_{\rm H_2S}-g_{\rm H_2O}
+\ln(x_{\rm H_2S}/x_{\rm H_2O}).
$$

Restoring energy units, with $\Delta G$ for MoO₂ + 2H₂S → MoS₂ + 2H₂O,

$$
\frac{x_{\rm H_2S}}{x_{\rm H_2O}}=e^{\Delta G/2RT}.
$$

Here $\Delta G=-215-380+410+80=-105$ kJ/mol. Where the last MoO₂ disappears, neglecting trace gases, three O atoms are in H₂O and two S atoms are in MoS₂. Hence

$$
(\mathrm{S/Mo})_{\rm boundary}=2+3e^{\Delta G/2RT}=2.0054 .
$$

With 5 mol H₂ added per mol Mo, the full calculation differs by less than $3\times10^{-6}$. This measures the neglected trace gases, not the accuracy of the thermochemical data. Raising the MoS₂ energy by 10 kJ/mol moves the boundary to 2.010.

The formula assumes enough hydrogen to hold the oxygen as H₂O. Three O atoms need three H₂; the H₂S that forms MoS₂ supplies two, so the feed must add clearly more than one H₂ per Mo. With less, SO₂ is no longer a trace gas and the boundary lies at a higher S/Mo. The formula also requires that metallic Mo be absent. For MoO₂ + 2H₂ → Mo + 2H₂O the listed energies give $+30$ kJ/mol, so MoO₂ is stable against reduction only if $x_{\rm H_2O}/x_{\rm H_2}>e^{-30/2RT}=0.16$, with 30 in kJ/mol. Feed C has too much hydrogen for this, and there Mo takes the place of MoO₂.

## 9. What the result means for a reactor

Molybdenum oxide vapour and a sulfur source are used to grow MoS₂ in heated tubes, and the chosen temperature and pressure lie in a plausible range for such work. The sulfur-poor feeds are chosen to expose phase changes; among A–D, only the sulfur-rich feed B deposits MoS₂ alone.

A free monolayer lacks the binding between layers. A rough separation energy of 20 meV/Å² and lattice constant of 0.32 nm give a cost of 17 kJ/mol, which moves the boundary to 2.015. Binding to a substrate would reduce this shift. Gas imperfection is small: a rough virial coefficient of magnitude 100 cm³/mol gives $|B|p/RT=1.6\times10^{-4}$. Adding HS at a rough 60 kJ/mol gives it a fraction of $6\times10^{-7}$ in feed B, with no resolved change in MoS₂.

For a tube of radius 1.25 cm and heated length 20 cm, a flow of 100 sccm and a rough diffusivity of 3 cm²/s (a value suited to the heavy Mo₃O₉; lighter species diffuse faster), the diffusion time, estimated as radius squared over diffusivity, is 0.5 s. The residence time, heated volume over volume flow at 1000 K and 100 Torr, is 2.1 s. Transverse mixing is then possible, but this comparison says nothing about surface reaction or nucleation.

Suppose 1 µmol Mo is spread uniformly over 100 cm². The area per MoS₂ unit is $(\sqrt3/2)(0.32)^2=0.0887$ nm², so feed B permits 5.3 layers, or 3.3 nm at a spacing of 0.62 nm. Feed A permits 1.6 nm of MoS₂. These are material limits for complete deposition on that area. If one tenth of the Mo supplied in feed B reached the film as MoS₂, its mean thickness would be 0.33 nm, about half a layer. Equilibrium identifies the stable products among the listed phases. A real deposit may also retain oxide that has not had time to react; predicting this, or the captured fraction, requires a transport and surface-kinetic model.

## Computed results

```
T = 1000 K; p = 100 Torr; RT = 8.3145 kJ/mol
ln(p/1 bar) = -2.0150; Ar/Mo = 1000 mol/mol
Rough formation energies, kJ/mol:
  H2 0, O2 0, S2 0, H2O -190, H2S -40
  SO2 -290, SO3 -295, MoO3 -300, H2MoO4 -640, Mo3O9 -1400
  MoS2(s) -215, MoO2(s) -410, MoO3(s) -490, Mo(s) 0, S(l) 5
Element totals [H, O, S, Mo] and amounts, mol per mol Mo:
A sulfur-poor: b = [12.0, 3.0, 1.0, 1.0]
  condensed: MoS2(s) 0.498192, MoO2(s) 0.501807
  slack kJ/mol: MoS2(s) 0.00, MoO2(s) 0.00, MoO3(s) 115.78, Mo(s) 18.44, S(l) 103.28
  lambda kJ/mol: H -31.36, O -195.78, S -98.28, Mo -18.44
  gaseous Mo = 1.457e-08 mol/mol
B sulfur-rich: b = [20.0, 3.0, 5.0, 1.0]
  condensed: MoS2(s) 1.000000
  slack kJ/mol: MoS2(s) 0.00, MoO2(s) 102.84, MoO3(s) 215.96, Mo(s) 126.60, S(l) 49.20
  lambda kJ/mol: H -31.01, O -193.12, S -44.20, Mo -126.60
  gaseous Mo = 1.280e-13 mol/mol
C hydrogen-rich: b = [202.0, 3.0, 1.0, 1.0]
  condensed: MoS2(s) 0.485402, Mo(s) 0.514598
  slack kJ/mol: MoS2(s) 0.00, MoO2(s) 27.97, MoO3(s) 166.95, Mo(s) 0.00, S(l) 112.50
  lambda kJ/mol: H -18.43, O -218.98, S -107.50, Mo 0.00
  gaseous Mo = 4.647e-11 mol/mol
D oxygen leak: b = [20.0, 43.0, 5.0, 1.0]
  condensed: none
  slack kJ/mol: MoS2(s) 788.90, MoO2(s) 56.95, MoO3(s) 4.64, Mo(s) 411.57, S(l) 301.16
  lambda kJ/mol: H -108.80, O -27.69, S -296.16, Mo -411.57
  gaseous Mo = 1.000e+00 mol/mol
Feed B gas, mol per mol Mo: H2 4.3665, H2O 2.9993, H2S 2.6342
Largest common gas-only amount, feed B: 0.0000 mol/mol
  same with one H2O added: 0.1111 mol/mol
Wet feed B: b = [22.0, 4.0, 5.0, 1.0]; final: MoS2(s)
Wet feed B gas-only slacks, kJ/mol:
  MoS2(s) -249.56, MoO2(s) -119.90, MoO3(s) 4.49, Mo(s) -118.67, S(l) 47.05
Gas-only LP decrease bound = 30.02 RT mol
Largest equilibrium LP bound = 8.0e-13 RT mol
Barrier tau = 0.01 mol: gap = 0.050000 RT mol
Multiplier finite-difference error = 2.5e-07 RT
Extent-search error = 1.5e-08 mol/mol
Oxide-to-sulfide reaction energy = -105.0 kJ/mol
Boundary S/Mo: solver 2.005433, formula 2.005431
Boundary with MoS2 +10 kJ/mol: S/Mo = 2.009917
Rough separation energy = 20 meV/A^2
Free-monolayer cost = 17.11 kJ/mol
Boundary with monolayer cost: S/Mo = 2.015215
Rough |B| = 100 cm3/mol; |B|p/RT = 1.60e-04
Added HS (60 kJ/mol): fraction 6.49e-07
  change in MoS2 amount = 0.0e+00 mol/mol
Tube radius 1.25 cm, length 20 cm
Flow 100 sccm; rough D = 3 cm2/s
Diffusion time = 0.52 s; residence time = 2.12 s
Mo supply 1 umol over 100 cm2
Rough lattice 0.32 nm; layer spacing 0.62 nm
A: MoS2 limit 2.66 layers, 1.65 nm
B: MoS2 limit 5.34 layers, 3.31 nm
```
